# Reversing All Scalar Couplings: What NMR Spectra Reveal About Signs: a program that tests the result

```python
"""Result under test: for spins with isotropic scalar couplings J_ij, an initial
state linear in the spin operators and detection of magnetization, the NMR
signal is unchanged when every J_ij changes sign. Relative signs are invisible
in first order, and can show in second-order spectra, in double resonance and
in two-pulse correlation.
Symbols: shifts nu_i and couplings J_ij in Hz; H in Hz; U = exp(-2 pi i H t);
D_ij dipolar coupling in Hz; nu1 rf amplitude in Hz; p = <2 I_z>.
"""
import itertools
import numpy as np
from scipy import constants

rng = np.random.default_rng(7)
TWO_PI = 2 * np.pi


def spin_matrices(s):
    m = s - np.arange(int(round(2 * s)) + 1)
    plus = np.diag(np.sqrt(s * (s + 1) - m[1:] * (m[1:] + 1)), 1)
    return [(plus + plus.T) / 2, (plus - plus.T) / 2j, np.diag(m)]


def spin_system(spins):
    """operators[i][axis] in the full product space"""
    single = [spin_matrices(s) for s in spins]
    result = []
    for i in range(len(spins)):
        row = []
        for axis in range(3):
            op = np.eye(1, dtype=complex)
            for k, mats in enumerate(single):
                factor = mats[axis] if k == i else np.eye(len(mats[0]))
                op = np.kron(op, factor)
            row.append(op)
        result.append(row)
    return result


def hamiltonian(ops, shifts, J, secular=(), dipolar=None):
    """pairs listed in secular keep only the zz part of the coupling"""
    H = sum(v * o[2] for v, o in zip(shifts, ops))
    for (i, j), value in J.items():
        axes = (2,) if (i, j) in secular else (0, 1, 2)
        H = H + value * sum(ops[i][a] @ ops[j][a] for a in axes)
    for (i, j), value in (dipolar or {}).items():
        xx, yy, zz = [ops[i][a] @ ops[j][a] for a in range(3)]
        H = H + value * (2 * zz - xx - yy)
    return H


def propagator(H, t):
    E, V = np.linalg.eigh(H)
    return (V * np.exp(-1j * TWO_PI * E * t)) @ V.conj().T


def line_list(H, plus):
    E, V = np.linalg.eigh(H)
    weight = np.abs(V.conj().T @ plus @ V) ** 2
    freq = E[:, None] - E[None, :]
    keep = weight > 1e-15
    return freq[keep], weight[keep]


def decay(H, plus, t):
    f, w = line_list(H, plus)
    return np.exp(1j * TWO_PI * np.outer(t, f)) @ w


def raising(ops, which):
    return sum(ops[i][0] + 1j * ops[i][1] for i in which)


def rms_difference(s1, s2, total):
    return np.sqrt(np.mean(np.abs(s1 - s2) ** 2)) / total


def flipped(J, signs):
    return {pair: s * v for (pair, v), s in zip(J.items(), signs)}


# --- arbitrary pulse sequences, including a spin 1 ---
mixed = spin_system([0.5, 1.0, 0.5])
J_mixed = {(0, 1): 11.0, (0, 2): -7.0, (1, 2): 5.0}
D_mixed = {(0, 1): 3.0, (0, 2): 4.0, (1, 2): -2.0}
intervals = [(rng.uniform(0.02, 0.08), rng.normal(0, 12, (3, 2)))
             for _ in range(8)]


def sequence_signal(J, rho, dipolar=None):
    H0 = hamiltonian(mixed, [14.0, -9.0, 3.0], J, dipolar=dipolar)
    for duration, rf in intervals:
        H = H0 + sum(rf[i, a] * mixed[i][a]
                     for i in range(3) for a in range(2))
        U = propagator(H, duration)
        rho = U @ rho @ U.conj().T
    return np.array([np.trace(o @ rho).real for row in mixed for o in row])


odd_state = sum(a * o[2] for a, o in zip([1.0, 0.4, -0.7], mixed))
even_state = sum(mixed[0][a] @ mixed[2][a] for a in range(3))
all_reversed = flipped(J_mixed, (-1, -1, -1))
one_reversed = flipped(J_mixed, (-1, 1, 1))
ref = sequence_signal(J_mixed, odd_state)
gap_all = np.max(np.abs(ref - sequence_signal(all_reversed, odd_state)))
gap_one = np.max(np.abs(ref - sequence_signal(one_reversed, odd_state)))
assert gap_all < 1e-10 and gap_one > 1e-2
even_ref = sequence_signal(J_mixed, even_state)
even_rev = sequence_signal(all_reversed, even_state)
assert np.max(np.abs(even_ref)) > 1e-2
assert np.allclose(even_ref, -even_rev, atol=1e-10)
dip_ref = sequence_signal(J_mixed, odd_state, D_mixed)
dip_J = sequence_signal(all_reversed, odd_state, D_mixed)
dip_both = sequence_signal(all_reversed, odd_state,
                           {k: -v for k, v in D_mixed.items()})
gap_dip = np.max(np.abs(dip_ref - dip_J))
assert gap_dip > 1e-2 and np.allclose(dip_ref, dip_both, atol=1e-10)
print("Random sequence, largest change of any spin component (no unit)")
print(f" all J reversed: below 1e-10 is {gap_all < 1e-10}")
print(f" one J reversed: {gap_one:.3f}")
print(f" all J reversed, dipolar kept: {gap_dip:.3f}")

# --- ABC spectrum for all sign patterns ---
ops = spin_system([0.5] * 3)
F_plus = raising(ops, range(3))
total = np.trace(F_plus.conj().T @ F_plus).real
times = rng.uniform(0, 1, 2000)
shifts = np.array([0.0, 10.0, 22.0])
J_abc = {(0, 1): 7.0, (0, 2): 4.0, (1, 2): 6.0}
patterns = list(itertools.product((1, -1), repeat=3))
signals = {}
print("ABC: shifts (Hz)", shifts, " |J| AB, AC, BC (Hz)",
      list(J_abc.values()))
print("signs AB AC BC | strongest line (Hz), weight | rms change")
for signs in patterns:
    H = hamiltonian(ops, shifts, flipped(J_abc, signs))
    signals[signs] = decay(H, F_plus, times)
    f, w = line_list(H, F_plus)
    top = np.argmax(w)
    change = rms_difference(signals[signs], signals[(1, 1, 1)], total)
    label = " ".join("+" if s > 0 else "-" for s in signs)
    print(f" {label} | {f[top]:.4f}, {w[top]:.4f} | {change:.5f}")
for a, b in itertools.combinations(patterns, 2):
    change = rms_difference(signals[a], signals[b], total)
    if a == tuple(-s for s in b):
        assert change < 1e-10
    else:
        assert change > 1e-3

# --- approach to first order ---
print("AC sign reversed, shifts multiplied by a factor: rms change")
scaled = {}
for factor in (1, 20, 200):
    pair = [decay(hamiltonian(ops, factor * shifts, flipped(J_abc, s)),
                  F_plus, times) for s in ((1, 1, 1), (1, -1, 1))]
    scaled[factor] = rms_difference(*pair, total)
    print(f" factor {factor}: {scaled[factor]:.3e}")
# next orders and finite sampling leave a deviation of some per cent
assert abs(scaled[20] / scaled[200] / 100 - 1) < 0.15
print(f" ratio factor 20 to factor 200: {scaled[20] / scaled[200]:.1f}")

all_pairs = tuple(J_abc)
A_plus = raising(ops, [0])
for signs in patterns:
    H = hamiltonian(ops, [13.0, 40.0, 90.0], flipped(J_abc, signs),
                    secular=all_pairs)
    product = (4 * np.exp(1j * TWO_PI * 13.0 * times)
               * np.cos(np.pi * 7 * times) * np.cos(np.pi * 4 * times))
    assert np.allclose(decay(H, A_plus, times), product, atol=1e-9)

# --- ABX: strong AB coupling, X weakly coupled ---
nu_A, nu_B, nu_X, J_AB, J_AX = 10.0, 0.0, 300.0, 8.0, 9.0
x_pairs = ((0, 2), (1, 2))


def abx_hamiltonian(jab, jax, jbx):
    return hamiltonian(ops, [nu_A, nu_B, nu_X],
                       {(0, 1): jab, (0, 2): jax, (1, 2): jbx}, x_pairs)


def ab_subspectrum(jab, jax, jbx, m):
    delta = nu_A - nu_B + m * (jax - jbx)
    centre = (nu_A + nu_B) / 2 + m * (jax + jbx) / 2
    D = np.hypot(delta, jab)
    inner, outer = (jab - D) / 2, (jab + D) / 2
    f = centre + np.array([inner, -inner, outer, -outer])
    w = 1 + np.array([1, 1, -1, -1]) * jab / D
    order = np.argsort(f)
    return f[order], w[order]


AB_plus = raising(ops, [0, 1])
print(f"ABX: nu_A {nu_A}, nu_B {nu_B}, J_AB {J_AB}, J_AX {J_AX} Hz")
abx = {}
for J_BX in (3.0, -3.0):
    H = abx_hamiltonian(J_AB, J_AX, J_BX)
    predicted = 0
    for m in (0.5, -0.5):
        f, w = ab_subspectrum(J_AB, J_AX, J_BX, m)
        predicted = predicted + np.exp(1j * TWO_PI * np.outer(times, f)) @ w
        print(f" J_BX {J_BX:+.0f} Hz, m_X {m:+.1f}: lines (Hz)",
              " ".join(f"{v:.3f}" for v in f))
        print("   weights", " ".join(f"{v:.3f}" for v in w))
    assert np.allclose(decay(H, AB_plus, times), predicted, atol=1e-9)
    abx[J_BX] = decay(H, F_plus, times)
    other = decay(abx_hamiltonian(-J_AB, J_AX, J_BX), F_plus, times)
    assert np.allclose(abx[J_BX], other, atol=1e-9)
abx_change = rms_difference(abx[3.0], abx[-3.0], total)
assert abx_change > 1e-2
print(f" rms change on reversing J_BX alone: {abx_change:.4f}")

# --- selective decoupling in weakly coupled AMX, seen on A ---
J_AM, J_AX2, J_MX, nu1, rf_offset = 4.0, 10.0, 80.0, 15.0, 40.0


def irradiated(jam, jax, jmx):
    H = hamiltonian(ops, [0.0, -rf_offset, 0.0],
                    {(0, 1): jam, (0, 2): jax, (1, 2): jmx}, all_pairs)
    return decay(H + nu1 * ops[1][0], A_plus, times)


print(f"AMX: J_AM {J_AM}, J_AX {J_AX2}, |J_MX| {J_MX} Hz")
print(f" rf amplitude {nu1} Hz, placed {rf_offset} Hz above nu_M")
for jmx in (J_MX, -J_MX):
    predicted = 0
    for m in (0.5, -0.5):
        offset = jmx * m - rf_offset
        up = np.array([offset + J_AM / 2, nu1])
        down = np.array([offset - J_AM / 2, nu1])
        wu, wd = np.linalg.norm(up), np.linalg.norm(down)
        cos_angle = up @ down / (wu * wd)
        predicted = predicted + np.exp(1j * TWO_PI * J_AX2 * m * times) * (
            (1 + cos_angle) * np.cos(np.pi * (wu - wd) * times)
            + (1 - cos_angle) * np.cos(np.pi * (wu + wd) * times))
        print(f" J_MX {jmx:+.0f}: A half at {J_AX2 * m:+.1f} Hz,"
              f" splitting {abs(wu - wd):.3f} Hz")
    assert np.allclose(irradiated(J_AM, J_AX2, jmx), predicted, atol=1e-9)
dr = irradiated(J_AM, J_AX2, J_MX)
assert np.allclose(dr, irradiated(-J_AM, -J_AX2, -J_MX), atol=1e-9)
assert rms_difference(dr, irradiated(J_AM, J_AX2, -J_MX), 4) > 1e-2

# --- two-pulse correlation in weakly coupled AMX ---
F_x = sum(o[0] for o in ops)
F_z = sum(o[2] for o in ops)
M_plus = raising(ops, [1])


def correlation(jax, beta, t1, t2, start, detect):
    H = hamiltonian(ops, [13.0, 31.0, 57.0],
                    {(0, 1): 7.0, (0, 2): jax, (1, 2): 6.0}, all_pairs)
    U = (propagator(H, t2) @ propagator(F_x, beta / TWO_PI)
         @ propagator(H, t1) @ propagator(F_x, 0.25))
    return np.trace(detect @ U @ start @ U.conj().T)


largest = {}
for degrees in (90, 45):
    beta = np.radians(degrees)
    gaps = []
    for t1, t2 in rng.uniform(0.01, 0.3, (40, 2)):
        for jax in (4.0, -4.0):
            a1, x1 = np.pi * 7 * t1, np.pi * jax * t1
            a2, x2 = np.pi * 7 * t2, np.pi * 6 * t2
            phase = TWO_PI * 13 * t1
            predicted = (2 * np.exp(1j * TWO_PI * 31 * t2)
                         * np.sin(beta) ** 2 * np.sin(a1) * np.sin(a2)
                         * (np.sin(phase) * np.cos(x1) * np.cos(x2)
                            + 1j * np.cos(beta) * np.cos(phase)
                            * np.sin(x1) * np.sin(x2)))
            found = correlation(jax, beta, t1, t2, ops[0][2], M_plus)
            assert abs(found - predicted) < 1e-9
        pair = [correlation(j, beta, t1, t2, F_z, F_plus)
                for j in (4.0, -4.0)]
        gaps.append(abs(pair[0] - pair[1]))
    largest[degrees] = max(gaps)
assert largest[90] < 1e-9 and largest[45] > 1e-2
print("Two-pulse correlation, J_AX reversed alone: largest change")
print(f" mixing 90 deg: below 1e-9 is {largest[90] < 1e-9}")
print(f" mixing 45 deg: {largest[45]:.3f} (full signal {total / 2:.0f})")

# --- finite polarization reveals the absolute sign in AX after a 45 deg
# pulse; the asymmetry goes as cos(flip) and vanishes at 90 deg ---
two = spin_system([0.5, 0.5])
p_test, flip = 0.3, np.pi / 4
rho = (np.eye(4) + 2 * p_test * two[0][2]) @ (
    np.eye(4) + 2 * p_test * two[1][2]) / 4
pulse = propagator(two[0][0] + two[1][0], flip / TWO_PI)
rho = pulse @ rho @ pulse.conj().T
for J in (8.0, -8.0):
    H = hamiltonian(two, [20.0, 90.0], {(0, 1): J}, ((0, 1),))
    for t in (0.013, 0.047, 0.11):
        U = propagator(H, t)
        found = np.trace(raising(two, [0]) @ U @ rho @ U.conj().T)
        predicted = -0.25j * p_test * np.sin(flip) * sum(
            (1 + 2 * m * p_test * np.cos(flip))
            * np.exp(1j * TWO_PI * (20 + J * m) * t) for m in (0.5, -0.5))
        assert abs(found - predicted) < 1e-12
larmor, temperature = 600e6, 298.0
p = np.tanh(constants.h * larmor / (2 * constants.k * temperature))
print(f"Protons at {larmor / 1e6:.0f} MHz and {temperature:.0f} K")
print(f" polarization p: {p:.3e}")
print(f" AX doublet asymmetry, 45 deg pulse: {2 * p * np.cos(flip):.3e}")
print(" (intensity difference divided by mean intensity)")

print("done: every assertion held")
```

Printed output:

```
Random sequence, largest change of any spin component (no unit)
 all J reversed: below 1e-10 is True
 one J reversed: 1.285
 all J reversed, dipolar kept: 0.974
ABC: shifts (Hz) [ 0. 10. 22.]  |J| AB, AC, BC (Hz) [7.0, 4.0, 6.0]
signs AB AC BC | strongest line (Hz), weight | rms change
 + + + | 9.9065, 2.2390 | 0.00000
 + + - | 9.8186, 1.8915 | 0.37432
 + - + | 9.7673, 1.6780 | 0.38744
 + - - | 9.8338, 1.9583 | 0.28398
 - + + | 9.8338, 1.9583 | 0.28398
 - + - | 9.7673, 1.6780 | 0.38744
 - - + | 9.8186, 1.8915 | 0.37432
 - - - | 9.9065, 2.2390 | 0.00000
AC sign reversed, shifts multiplied by a factor: rms change
 factor 1: 3.874e-01
 factor 20: 3.383e-03
 factor 200: 3.301e-05
 ratio factor 20 to factor 200: 102.5
ABX: nu_A 10.0, nu_B 0.0, J_AB 8.0, J_AX 9.0 Hz
 J_BX +3 Hz, m_X +0.5: lines (Hz) -3.632 4.368 11.632 19.632
   weights 0.476 1.524 1.524 0.476
 J_BX +3 Hz, m_X -0.5: lines (Hz) -7.315 0.685 3.315 11.315
   weights 0.247 1.753 1.753 0.247
 J_BX -3 Hz, m_X +0.5: lines (Hz) -6.444 1.556 11.444 19.444
   weights 0.553 1.447 1.447 0.553
 J_BX -3 Hz, m_X -0.5: lines (Hz) -4.972 3.028 3.972 11.972
   weights 0.106 1.894 1.894 0.106
 rms change on reversing J_BX alone: 0.3999
AMX: J_AM 4.0, J_AX 10.0, |J_MX| 80.0 Hz
 rf amplitude 15.0 Hz, placed 40.0 Hz above nu_M
 J_MX +80: A half at +5.0 Hz, splitting 0.000 Hz
 J_MX +80: A half at -5.0 Hz, splitting 3.931 Hz
 J_MX -80: A half at +5.0 Hz, splitting 3.931 Hz
 J_MX -80: A half at -5.0 Hz, splitting 0.000 Hz
Two-pulse correlation, J_AX reversed alone: largest change
 mixing 90 deg: below 1e-9 is True
 mixing 45 deg: 1.871 (full signal 6)
Protons at 600 MHz and 298 K
 polarization p: 4.831e-05
 AX doublet asymmetry, 45 deg pulse: 6.833e-05
 (intensity difference divided by mean intensity)
done: every assertion held
```
